# Mean Time for the Last Surface Site to React: a numerical check

```python
"""
Result under test: N independent open sites, each reacting once at constant
rate k, have mean last-reaction time H_N/k, where H_N = sum(1/m, m=1..N).
For large N this is (ln N + Euler gamma)/k.  The setting is a self-limiting
surface reaction in atomic layer deposition.
Symbols: s = reaction probability per strike on an open site, flux = strikes
per area and time, sigma = site density, k = s*flux/sigma, q = reopening rate,
b = rate of a slow site divided by k, r = fraction of gas consumed.
Tests use strike-by-strike simulation, quadrature and exact Markov equations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import digamma, expi, comb, jn_zeros, j1

GAMMA = np.euler_gamma


def harmonic(n):
    return digamma(n + 1.0) + GAMMA


def mean_last(groups, t_max, dose=lambda t: t):
    """Integrate P(not complete); groups holds (number, relative rate)."""
    t = np.linspace(0.0, t_max, 400001)
    with np.errstate(divide="ignore"):
        log_done = sum(n * np.log1p(-np.exp(-rate * dose(t)))
                       for n, rate in groups)
    return np.trapezoid(-np.expm1(log_done), t) if hasattr(np, "trapezoid") \
        else np.trapz(-np.expm1(log_done), t)


# Strike-by-strike simulation, without assuming exponential site clocks
rng = np.random.default_rng(12345)
n_sim, runs, strike_rate, accept = 30, 20000, 3.0, 0.5
k_sim = strike_rate * accept
clock = np.zeros(runs)
reaction_time = np.full((runs, n_sim), np.inf)
rows = np.arange(runs)
for _ in range(1500):
    clock += rng.exponential(1.0 / (n_sim * strike_rate), runs)
    site = rng.integers(0, n_sim, runs)
    reacts = (rng.random(runs) < accept) & np.isinf(reaction_time[rows, site])
    reaction_time[rows[reacts], site[reacts]] = clock[reacts]
assert np.all(np.isfinite(reaction_time))
last = reaction_time.max(axis=1)
sim_mean = last.mean()
sim_error = last.std(ddof=1) / np.sqrt(runs)
h_sim = sum(1.0 / m for m in range(1, n_sim + 1))
assert abs(sim_mean - h_sim / k_sim) < 5 * sim_error
variance_formula = sum(1.0 / m**2 for m in range(1, n_sim + 1)) / k_sim**2
# Sampling error of this variance is about 1.5 percent
assert abs(last.var() / variance_formula - 1) < 0.08
ordered = np.sort(reaction_time, axis=1)
gaps = np.diff(np.column_stack([np.zeros(runs), ordered]), axis=1)
scaled_gaps = gaps * k_sim * np.arange(n_sim, 0, -1)
# Five standard errors are about 0.035 for means and correlations
assert np.max(np.abs(scaled_gaps.mean(axis=0) - 1)) < 0.04
assert abs(np.corrcoef(gaps[:, -1], gaps[:, -2])[0, 1]) < 0.04
assert abs(np.corrcoef(reaction_time[:, 0], reaction_time[:, 1])[0, 1]) < 0.04
open_fraction = np.mean(reaction_time > np.log(100) / k_sim)
assert abs(open_fraction - 0.01) < 0.001
t_90 = -np.log(-np.expm1(np.log(0.9) / n_sim)) / k_sim
assert abs(np.mean(last <= t_90) - 0.9) < 0.012

# Survival integral, harmonic sum and logarithmic bounds
for n in (1, 7, 1000):
    explicit = sum(1.0 / m for m in range(1, n + 1))
    assert abs(mean_last([(n, 1.0)], 60.0) - explicit) < 1e-6
numbers = np.arange(1, 1001)
remainder = np.cumsum(1.0 / numbers) - np.log(numbers) - GAMMA
assert np.all(remainder < 1 / (2 * numbers))
assert np.all(remainder > 1 / (2 * (numbers + 1)))
million = np.arange(1, 1000001)
assert abs(np.sum(1.0 / million) - harmonic(1000000)) < 1e-10
done_at_mean = np.exp(1e6 * np.log1p(-np.exp(-np.sum(1.0 / million))))
assert abs(done_at_mean - np.exp(-np.exp(-GAMMA))) < 1e-5


# Exact mean over every occupation pattern of a ring with crowding
def ring_mean(n, factor_per_neighbour):
    full = 2**n - 1
    mean = np.zeros(full + 1)
    for state in range(full - 1, -1, -1):
        total, following = 0.0, 0.0
        for i in range(n):
            if not (state >> i) & 1:
                neighbours = ((state >> ((i - 1) % n)) & 1) \
                    + ((state >> ((i + 1) % n)) & 1)
                rate = factor_per_neighbour**neighbours
                total += rate
                following += rate * mean[state | (1 << i)]
        mean[state] = (1.0 + following) / total
    return mean[0]


h_ten = sum(1.0 / m for m in range(1, 11))
assert abs(ring_mean(10, 1.0) - h_ten) < 1e-11
ring_crowded = ring_mean(10, np.sqrt(0.3))
assert h_ten < ring_crowded < h_ten / 0.3

# Late gas arrival: a rising pressure and diffusion to the centre of a disc
tau = 2.0
delayed = mean_last([(10000, 1.0)], 80.0,
                    lambda t: t + tau * np.expm1(-t / tau))
delay_shift = delayed - harmonic(10000)
assert 0.98 * tau < delay_shift < tau
zeros = jn_zeros(0, 200)
assert abs(np.sum(2.0 / (zeros**3 * j1(zeros))) - 0.25) < 1e-5

# Gas depletion, summed reaction by reaction
r_test = 0.3
stage_sum = np.sum(1.0 / (million * (1 - r_test + r_test * million / 1e6)))
depletion_formula = (harmonic(1e6) + np.log(1 - r_test)) / (1 - r_test)
assert abs(stage_sum - depletion_formula) < 1e-5

# Reopening sites: solve the first-passage equations directly
n_rev, q_rev = 40, 0.05
matrix = np.zeros((n_rev, n_rev))
for m in range(1, n_rev + 1):
    matrix[m - 1, m - 1] = m + (n_rev - m) * q_rev
    if m > 1:
        matrix[m - 1, m - 2] = -m
    if m < n_rev:
        matrix[m - 1, m] = -(n_rev - m) * q_rev
passage = np.linalg.solve(matrix, np.ones(n_rev))[-1]
j = np.arange(1, n_rev + 1)
rev_formula = (harmonic(n_rev) + np.sum(comb(n_rev, j) * q_rev**j / j)) \
    / (1 + q_rev)
assert abs(passage - rev_formula) < 1e-9
j = np.arange(1, 61)
finite_sum = np.sum(comb(2000, j) * (2.0 / 2000)**j / j)
assert abs(finite_sum - (expi(2.0) - np.log(2.0) - GAMMA)) < 0.005

# Worked example: round inputs, converted to SI for calculation
pressure_torr, temperature, mass_u = 0.1, 500.0, 72.0
sticking, density_nm2 = 0.001, 4.0
pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
flux = pressure / np.sqrt(2 * np.pi * mass * thermal)
gas_density = pressure / thermal
v_scale = np.sqrt(thermal / mass)
flux_integral = gas_density * v_scale * quad(
    lambda x: x * np.exp(-x*x / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(flux_integral / flux - 1) < 1e-8
sigma = density_nm2 * 1e18
k = sticking * flux / sigma
wafer_radius = 0.15
wafer_area = np.pi * wafer_radius**2
areas = [("100 nm square", 1e-14), ("1 um square", 1e-12),
         ("1 cm2", 1e-4), ("300 mm wafer", wafer_area)]
n_wafer = sigma * wafer_area
h_wafer = harmonic(n_wafer)
base = h_wafer / k
wafer_quadrature = mean_last([(n_wafer, 1.0)], 100.0) / k
assert abs(wafer_quadrature / base - 1) < 1e-6
confidence = 0.99
t_confident = -np.log(-np.expm1(np.log(confidence) / n_wafer)) / k

# Neglected effects for the same wafer
diameter_nm = 0.6
free_path = thermal / (np.sqrt(2) * np.pi * (diameter_nm*1e-9)**2 * pressure)
mean_speed = np.sqrt(8 * thermal / (np.pi * mass))
diffusion = free_path * mean_speed / 3
centre_delay = wafer_radius**2 / (4 * diffusion)
volume_litre = 1.0
consumed = n_wafer / (gas_density * volume_litre * 1e-3)
assert consumed < 1
depleted = (h_wafer + np.log(1 - consumed)) / (k * (1 - consumed))
extra_barrier, slow_fraction = 0.05, 0.01
kt_ev = thermal / const.e
b = np.exp(-extra_barrier / kt_ev)
slow_mean = mean_last([((1 - slow_fraction) * n_wafer, 1.0),
                       (slow_fraction * n_wafer, b)], 300.0) / k
slow_formula = (np.log(slow_fraction * n_wafer) + GAMMA) / (b * k)
assert abs(slow_mean / slow_formula - 1) < 1e-5
attempt, reopening_barrier = 1e13, 2.0
q = attempt * np.exp(-reopening_barrier / kt_ev)
critical_number = k / q
barrier_needed = kt_ev * np.log(attempt * n_wafer / k)

print("TESTS (simulation rate in 1/s)")
print(f"Simulated sites: {n_sim}; runs: {runs}; rate: {k_sim:.2f} 1/s")
print(f"Simulated mean: {sim_mean:.4f} s; standard error: {sim_error:.4f} s")
print(f"Harmonic formula for that mean: {h_sim/k_sim:.4f} s")
print(f"Simulated variance: {last.var():.4f} s2")
print(f"Variance formula: {variance_formula:.4f} s2")
print(f"Completion probability at mean, N=1e6: {done_at_mean:.4f}")
print(f"Ring of 10, independent: {h_ten:.4f} (units 1/k)")
print(f"Ring of 10, final rate factor 0.3: {ring_crowded:.4f} (units 1/k)")
print(f"40 sites, q/k=0.05, all closed: {passage:.4f} (units 1/k)")
print("EXAMPLE INPUTS (round model values)")
print(f"Pressure: {pressure_torr:.1f} Torr; temperature: {temperature:.0f} K")
print(f"Molecular mass: {mass_u:.0f} u; reaction probability: {sticking:.3f}")
print(f"Site density: {density_nm2:.1f} 1/nm2")
print("EXAMPLE RESULTS")
print(f"Molecular flux: {flux*1e-18:.4e} 1/(nm2 s)")
print(f"Site rate k: {k:.3f} 1/s; mean site time: {1e3/k:.3f} ms")
print(f"Time to 99% mean coverage: {1e3*np.log(100)/k:.2f} ms")
for name, area in areas:
    n = sigma * area
    print(f"{name}: N={n:.4e}; H_N={harmonic(n):.4f}; "
          f"mean={1e3*harmonic(n)/k:.2f} ms")
print(f"Added time per tenfold area: {1e3*np.log(10)/k:.2f} ms")
print(f"Large-N standard deviation: {1e3*np.pi/(np.sqrt(6)*k):.2f} ms")
print(f"Wafer pulse for 99% completion probability: {1e3*t_confident:.2f} ms")
print("NEGLECTED EFFECTS, 300 mm WAFER")
print(f"Molecular diameter input: {diameter_nm:.1f} nm")
print(f"Mean free path: {free_path*1e3:.3f} mm")
print(f"Diffusion coefficient estimate: {diffusion*1e4:.1f} cm2/s")
print(f"Rough diffusion delay at centre, no uptake: {1e3*centre_delay:.1f} ms")
print(f"Closed gas volume input: {volume_litre:.1f} L")
print(f"Fraction of gas consumed if only the wafer reacts: {consumed:.4f}")
print(f"Mean with depletion: {1e3*depleted:.1f} ms")
print(f"Slow fraction: {slow_fraction:.2f}; barrier: {extra_barrier:.2f} eV")
print(f"Slow-site rate factor b: {b:.4f}")
print(f"Mean with slow sites: {1e3*slow_mean:.1f} ms")
print(f"Upper bound with crowding: {1e3*base/b:.1f} ms")
print(f"Reopening barrier: {reopening_barrier:.1f} eV; "
      f"attempt rate: {attempt:.0e} 1/s")
print(f"Reopening rate q: {q:.3e} 1/s")
print(f"Site number at which Nq/k=1: {critical_number:.3e}")
print(f"Area at which Nq/k=1: {critical_number/sigma*1e12:.2f} um2")
print(f"Nq/k for 1 um square: {sigma*1e-12*q/k:.3e}")
print(f"Nq/k for wafer: {n_wafer*q/k:.3e}")
print(f"Barrier giving Nq/k=1 on wafer: {barrier_needed:.3f} eV")
print("finished without a failed check")
```

Output:

```
TESTS (simulation rate in 1/s)
Simulated sites: 30; runs: 20000; rate: 1.50 1/s
Simulated mean: 2.6708 s; standard error: 0.0060 s
Harmonic formula for that mean: 2.6633 s
Simulated variance: 0.7320 s2
Variance formula: 0.7165 s2
Completion probability at mean, N=1e6: 0.5704
Ring of 10, independent: 2.9290 (units 1/k)
Ring of 10, final rate factor 0.3: 7.8681 (units 1/k)
40 sites, q/k=0.05, all closed: 7.4873 (units 1/k)
EXAMPLE INPUTS (round model values)
Pressure: 0.1 Torr; temperature: 500 K
Molecular mass: 72 u; reaction probability: 0.001
Site density: 4.0 1/nm2
EXAMPLE RESULTS
Molecular flux: 1.8514e+05 1/(nm2 s)
Site rate k: 46.285 1/s; mean site time: 21.606 ms
Time to 99% mean coverage: 99.50 ms
100 nm square: N=4.0000e+04; H_N=11.1739; mean=241.42 ms
1 um square: N=4.0000e+06; H_N=15.7790; mean=340.91 ms
1 cm2: N=4.0000e+14; H_N=34.1997; mean=738.90 ms
300 mm wafer: N=2.8274e+17; H_N=40.7605; mean=880.65 ms
Added time per tenfold area: 49.75 ms
Large-N standard deviation: 27.71 ms
Wafer pulse for 99% completion probability: 967.57 ms
NEGLECTED EFFECTS, 300 mm WAFER
Molecular diameter input: 0.6 nm
Mean free path: 0.324 mm
Diffusion coefficient estimate: 413.8 cm2/s
Rough diffusion delay at centre, no uptake: 135.9 ms
Closed gas volume input: 1.0 L
Fraction of gas consumed if only the wafer reacts: 0.1464
Mean with depletion: 1027.7 ms
Slow fraction: 0.01; barrier: 0.05 eV
Slow-site rate factor b: 0.3133
Mean with slow sites: 2493.0 ms
Upper bound with crowding: 2810.5 ms
Reopening barrier: 2.0 eV; attempt rate: 1e+13 1/s
Reopening rate q: 6.932e-08 1/s
Site number at which Nq/k=1: 6.676e+08
Area at which Nq/k=1: 166.91 um2
Nq/k for 1 um square: 5.991e-03
Nq/k for wafer: 4.235e+08
Barrier giving Nq/k=1 on wafer: 2.856 eV
finished without a failed check
```
